# Mounds without lattice mismatch: step-edge barriers and the Villain instability: a numerical check

```python
"""
Result under test: an unstrained film can be unstable to mounds because a
step-edge barrier makes the mean adatom current point uphill at small slope.
Model: one-dimensional solid-on-solid lattice, irreversible lateral attachment.
F: deposition rate per site; k: hop rate per direction; s: descending-hop factor
exp(-barrier/kT); ell: terrace width in sites; ell_es = 1/s - 1; m: slope in
layers/site; J: current, positive uphill; q: wave number. Time is in layers.
Terrace formula: J/F = (ell-1)*ell_es/(2*(ell+ell_es)).
No hopping or deposition rate contains an elastic energy.
"""
import math
import random
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import solve_ivp

barrier_ev = 0.10
temperature = 400.0
hop_ratio = 1000.0
s_barrier = math.exp(-barrier_ev * elementary_charge
                     / (Boltzmann * temperature))
ell_es = 1.0 / s_barrier - 1.0


def terrace_by_linear_solve(width, s):
    """Descent probability and uphill displacement from the hopping equations."""
    matrix = np.zeros((width, width))
    source = np.zeros(width)
    matrix[0, 0] = 1.0
    for site in range(1, width - 1):
        matrix[site, site - 1:site + 2] = [-1.0, 2.0, -1.0]
    matrix[-1, -2] = -1.0
    matrix[-1, -1] = 1.0 + s
    source[-1] = s
    descend = np.linalg.solve(matrix, source)
    displacement = np.arange(width) - width * descend
    return descend.mean(), displacement.mean()


def down_fraction(width, extra):
    return (width - 1.0) / (2.0 * (width + extra))


def terrace_current(width, extra):
    return (width - 1.0) * extra / (2.0 * (width + extra))


for width in (2, 5, 10, 40):
    for s in (1.0, 0.3, s_barrier):
        p_num, j_num = terrace_by_linear_solve(width, s)
        extra = 1.0 / s - 1.0
        assert abs(p_num - down_fraction(width, extra)) < 1e-10
        assert abs(j_num - terrace_current(width, extra)) < 1e-9

# A step train: each step receives atoms from the terraces on its two sides.
ell = 10
n_steps = 12
phase = 2.0 * math.pi / n_steps


def width_rates(_time, widths):
    down = widths * down_fraction(widths, ell_es)
    up = widths - down
    return np.roll(up, -1) + down - up - np.roll(down, 1)


indices = np.arange(n_steps)
start = ell + 1e-4 * np.cos(phase * indices)
train_time = 20.0
solution = solve_ivp(width_rates, (0.0, train_time), start,
                     rtol=1e-10, atol=1e-12)
wave = np.exp(-1j * phase * indices)
train_ratio = abs(np.dot(solution.y[:, -1] - ell, wave)
                  / np.dot(start - ell, wave))
train_rate_num = math.log(train_ratio) / train_time
train_rate = (-(1.0 - math.cos(phase)) * ell_es * (1.0 + ell_es)
              / (ell + ell_es) ** 2)
assert abs(train_rate_num / train_rate - 1.0) < 1e-3


def grow(initial, rise, layers, s, seed):
    """Grow a film; return heights, current/F, refused-hop current, attempts."""
    h = list(initial)
    size = len(h)
    draw = random.Random(seed).random
    mobile = []
    place = [-1] * size

    def refresh(site):
        left = h[site - 1] if site else h[-1] - rise
        right = h[site + 1] if site < size - 1 else h[0] + rise
        free = h[site] > left and h[site] > right
        where = place[site]
        if free and where < 0:
            place[site] = len(mobile)
            mobile.append(site)
        elif not free and where >= 0:
            last = mobile.pop()
            if last != site:
                mobile[where] = last
                place[last] = where
            place[site] = -1

    for site in range(size):
        refresh(site)
    target = int(layers * size)
    deposited = net = refused = attempts = 0
    while deposited < target:
        count = len(mobile)
        pick = draw() * (size + 2.0 * hop_ratio * count)
        if pick < size:
            site = int(pick)
            h[site] += 1
            deposited += 1
            refresh(site - 1 if site else size - 1)
            refresh(site)
            refresh(site + 1 if site < size - 1 else 0)
            continue
        choice = min(int((pick - size) / hop_ratio), 2 * count - 1)
        site = mobile[choice >> 1]
        direction = 1 if choice & 1 else -1
        neighbour = site + direction
        shift = 0
        if neighbour < 0:
            neighbour = size - 1
            shift = -rise
        elif neighbour == size:
            neighbour = 0
            shift = rise
        attempts += 1
        if h[site] - h[neighbour] - shift >= 2 and draw() >= s:
            refused -= direction
            continue
        h[site] -= 1
        h[neighbour] += 1
        net += direction
        first = site if direction > 0 else neighbour
        for offset in (-1, 0, 1, 2):
            refresh((first + offset) % size)
    return np.array(h), net / target, refused / target, attempts


def mean_error(values):
    values = np.asarray(values, dtype=float)
    return values.mean(), values.std(ddof=1) / math.sqrt(len(values))


size = 120
layers = 10
tilt_runs = 12


def tilted_current(rise, s, seed):
    initial = [(i * rise) // size for i in range(size)]
    runs = [grow(initial, rise, layers, s, seed + r)
            for r in range(tilt_runs)]
    current, error = mean_error([r[1] for r in runs])
    refused = np.mean([r[2] for r in runs])
    attempts = sum(r[3] for r in runs)
    noise = math.sqrt(attempts) / (tilt_runs * layers * size)
    assert abs(current - refused) < 5.0 * noise
    return current, error, refused


j_low, e_low, ref_low = tilted_current(6, s_barrier, 100)
j_high, e_high, ref_high = tilted_current(12, s_barrier, 200)
j_free, e_free, _ = tilted_current(12, 1.0, 300)
assert j_low > 3.0 * e_low
assert j_high > 3.0 * e_high
assert abs(j_free) < 5.0 * e_free

# An imposed modulation is a separate test of the current measured above.
q = 2.0 * math.pi / size
sine = np.sin(q * np.arange(size))
pattern = np.rint(3.0 * sine).astype(int).tolist()
amplitude_start = 2.0 / size * np.dot(pattern, sine)


def modulation_growth(s, runs, seed):
    amplitudes = [2.0 / size * np.dot(
        grow(pattern, 0, layers, s, seed + r)[0], sine) for r in range(runs)]
    amplitude, error = mean_error(amplitudes)
    return amplitude, error, math.log(amplitude / amplitude_start)


a_bar, ea_bar, log_bar = modulation_growth(s_barrier, 40, 1000)
a_free, ea_free, log_free = modulation_growth(1.0, 20, 2000)
slope_high = 12 / size
log_predicted = j_high / slope_high * q ** 2 * layers
assert a_bar - amplitude_start > 3.0 * ea_bar
assert a_bar - a_free > 3.0 * math.hypot(ea_bar, ea_free)
# Finite slope, transient nucleation and higher gradients limit this comparison.
assert 0.5 < log_bar / log_predicted < 2.0

film_layers = 40
film_runs = 4


def flat_film(s, seed):
    roughness = []
    correlation = np.zeros(size)
    for run in range(film_runs):
        heights = grow([0] * size, 0, film_layers, s, seed + run)[0]
        deviation = heights - heights.mean()
        roughness.append(np.mean(deviation ** 2))
        correlation += [np.mean(deviation * np.roll(deviation, -lag))
                        for lag in range(size)]
    crossing = int(np.flatnonzero(correlation <= 0.0)[0])
    value, error = mean_error(roughness)
    return value, error, crossing


w_bar, ew_bar, cross_bar = flat_film(s_barrier, 3000)
w_free, ew_free, cross_free = flat_film(1.0, 4000)
assert w_bar > 2.0 * w_free
assert cross_bar >= 3

p_ten, j_ten = terrace_by_linear_solve(ell, s_barrier)
print(f"Step-edge barrier: {barrier_ev:.2f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Hop rate per direction / deposition rate: {hop_ratio:.0f}")
print(f"Descending-hop factor s: {s_barrier:.5f}")
print(f"Barrier length ell_ES: {ell_es:.3f} sites")
print(f"Example terrace width: {ell} sites")
print(f"Fraction descending, with barrier: {p_ten:.4f}")
print(f"Fraction descending, no barrier: {down_fraction(ell, 0):.4f}")
print(f"Terrace uphill current J/F: {j_ten:.4f} sites")
print(f"Step-train modulation: {n_steps} terraces per wavelength")
print(f"Step-train rate, integrated: {train_rate_num:.5f} per layer")
print(f"Step-train rate, formula: {train_rate:.5f} per layer")
print(f"Simulation size: {size} sites")
print(f"Deposition for current and modulation: {layers} layers")
print(f"Runs per tilt: {tilt_runs}")
print(f"Low slope: {6 / size:.3f} layers/site")
print(f"J/F at low slope: {j_low:.3f} +/- {e_low:.3f} sites")
print(f"Refused-hop J/F at low slope: {ref_low:.3f} sites")
print(f"High slope: {slope_high:.3f} layers/site")
print(f"J/F at high slope: {j_high:.3f} +/- {e_high:.3f} sites")
print(f"Refused-hop J/F at high slope: {ref_high:.3f} sites")
print(f"No-barrier J/F, high slope: {j_free:.3f} +/- {e_free:.3f} sites")
print(f"J/(F m), low slope: {j_low / (6 / size):.2f} sites^2/layer")
print(f"J/(F m), high slope: {j_high / slope_high:.2f} sites^2/layer")
print(f"Modulation wave number: {q:.5f} rad/site")
print(f"Initial modulation amplitude: {amplitude_start:.3f} layers")
print(f"Final amplitude, barrier: {a_bar:.3f} +/- {ea_bar:.3f} layers")
print(f"Final amplitude, no barrier: {a_free:.3f} +/- {ea_free:.3f} layers")
print(f"Log amplitude ratio, barrier: {log_bar:.3f}")
print(f"Log amplitude ratio, no barrier: {log_free:.3f}")
print(f"Log ratio predicted from high-slope current: {log_predicted:.3f}")
print(f"Initially flat films: {film_layers} layers, {film_runs} runs each")
print(f"Squared roughness, barrier: {w_bar:.2f} +/- {ew_bar:.2f} layers^2")
print(f"Squared roughness, no barrier: {w_free:.2f} +/- {ew_free:.2f} layers^2")
print(f"First nonpositive correlation, barrier: {cross_bar} sites")
print(f"First nonpositive correlation, no barrier: {cross_free} sites")
print("PASS")
```

Running it gives:

```
Step-edge barrier: 0.10 eV
Temperature: 400 K
Hop rate per direction / deposition rate: 1000
Descending-hop factor s: 0.05496
Barrier length ell_ES: 17.195 sites
Example terrace width: 10 sites
Fraction descending, with barrier: 0.1655
Fraction descending, no barrier: 0.4500
Terrace uphill current J/F: 2.8453 sites
Step-train modulation: 12 terraces per wavelength
Step-train rate, integrated: -0.05668 per layer
Step-train rate, formula: -0.05668 per layer
Simulation size: 120 sites
Deposition for current and modulation: 10 layers
Runs per tilt: 12
Low slope: 0.050 layers/site
J/F at low slope: 0.150 +/- 0.031 sites
Refused-hop J/F at low slope: 0.176 sites
High slope: 0.100 layers/site
J/F at high slope: 0.413 +/- 0.042 sites
Refused-hop J/F at high slope: 0.379 sites
No-barrier J/F, high slope: -0.032 +/- 0.025 sites
J/(F m), low slope: 3.00 sites^2/layer
J/(F m), high slope: 4.13 sites^2/layer
Modulation wave number: 0.05236 rad/site
Initial modulation amplitude: 3.076 layers
Final amplitude, barrier: 3.397 +/- 0.057 layers
Final amplitude, no barrier: 3.051 +/- 0.086 layers
Log amplitude ratio, barrier: 0.099
Log amplitude ratio, no barrier: -0.008
Log ratio predicted from high-slope current: 0.113
Initially flat films: 40 layers, 4 runs each
Squared roughness, barrier: 16.11 +/- 1.71 layers^2
Squared roughness, no barrier: 1.93 +/- 0.14 layers^2
First nonpositive correlation, barrier: 8 sites
First nonpositive correlation, no barrier: 26 sites
PASS
```
